## Steady growth of a parabolic crystal into an undercooled melt

A crystal grows along $+z$ at constant speed $v$ into an unbounded pure melt. Far from the crystal the melt has temperature $T_\infty$, below the melting temperature $T_m$. The premises are:

- heat moves in the melt by conduction alone;
- solid and melt have the same density $\rho$;
- the conductivity $k$, the specific heat $c$ and the diffusivity $\alpha=k/(\rho c)$ of the melt are constant;
- the whole solid, including its surface, is at $T_m$, so capillary and kinetic shifts of the interface temperature are set to zero.

The latent heat per unit mass is $L>0$, and the undercooling is $\Delta T=T_m-T_\infty>0$. With $R$ the radius of curvature at the tip, define

$$
\mathrm{St}=\frac{c\,\Delta T}{L},\qquad \mathrm{Pe}=\frac{vR}{2\alpha}.
$$

Two shapes are treated together. The paraboloid of revolution has $d=3$. The parabolic plate, which is uniform along $y$, has $d=2$.

### Problem 1. The scaled equations

Write the steady heat problem in the frame of the tip, and show that $v$ and $R$ enter it through $\mathrm{Pe}$ alone.

**Solution.** In the moving frame $z=z_{\rm lab}-vt$, a steady field has $\partial T/\partial t|_{\rm lab}=-v\,\partial T/\partial z$. The heat equation becomes

$$
\alpha\nabla^2T+v\,\frac{\partial T}{\partial z}=0 .
$$

Let $\mathbf n$ be the unit normal pointing into the melt. The interface advances along $\mathbf n$ at speed $v n_z$ and releases the heat $\rho L v n_z$ per unit area and time. The isothermal solid conducts none of it, so the melt carries it all:

$$
\rho L v\,n_z=-k\,\frac{\partial T}{\partial n}.
$$

Set $u=c(T-T_\infty)/L$, and from here to the end of Problem 3 measure $x,y,z$ in units of $R$. Since $vR/\alpha=2\,\mathrm{Pe}$,

$$
\nabla^2u+2\,\mathrm{Pe}\,\frac{\partial u}{\partial z}=0,\qquad
2\,\mathrm{Pe}\,n_z=-\frac{\partial u}{\partial n}\ \text{ at the interface},
$$

with $u=\mathrm{St}$ at the interface and $u\to0$ far from the crystal. For a surface whose scaled shape is fixed, $v$ and $R$ appear only in $\mathrm{Pe}$.

### Problem 2. A coordinate that fits the crystal

Let $r$ be the distance from the origin, with $r^2=x^2+y^2+z^2$ for $d=3$ and $r^2=x^2+z^2$ for $d=2$. Put $w=r+z$. Show that $w=1$ is a parabolic surface of unit tip radius, and reduce the heat equation for $u=f(w)$ to an ordinary differential equation.

**Solution.** Let $s^2=r^2-z^2$. Squaring $r=1-z$ gives

$$
z=\tfrac12(1-s^2).
$$

On this surface $1-z=\tfrac12(1+s^2)>0$, so squaring has added no points. The tip lies at $z=\tfrac12$, where $|d^2z/ds^2|=1$ and $dz/ds=0$. The tip radius is therefore 1 in scaled units, or $R$ in physical units. The melt is the region $w>1$. The origin has $w=0$ and lies in the solid.

Differentiation gives

$$
\frac{\partial w}{\partial z}=1+\frac zr=\frac wr,\qquad
|\nabla w|^2=2+\frac{2z}{r}=\frac{2w}{r},\qquad
\nabla^2w=\frac{d-1}{r}.
$$

Using $\nabla^2f(w)=f''|\nabla w|^2+f'\nabla^2w$ and multiplying the heat equation by $r$,

$$
2w f''+\left(d-1+2\,\mathrm{Pe}\,w\right)f'=0 .
$$

The factor $1/r$ has dropped out, so a field that depends on $w$ alone is consistent.

### Problem 3. The Ivantsov relations

Solve for $f$, impose the heat balance, and find the relation between $\mathrm{St}$ and $\mathrm{Pe}$ for each shape.

**Solution.** With $p=(d-1)/2$, the equation reads $f''/f'=-p/w-\mathrm{Pe}$. Hence

$$
f'(w)=-A\,w^{-p}e^{-\mathrm{Pe}\,w},\qquad
f(w)=A\int_w^\infty q^{-p}e^{-\mathrm{Pe}\,q}\,dq ,
$$

where the upper limit enforces $f\to0$ as $w\to\infty$.

At the interface $\mathbf n=\nabla w/|\nabla w|$. Therefore $n_z=(w/r)/|\nabla w|$ and $\partial u/\partial n=f'|\nabla w|$. Multiplying the heat balance by $|\nabla w|$ gives

$$
2\,\mathrm{Pe}\,\frac wr=-f'\,\frac{2w}{r}
\quad\Longrightarrow\quad f'(1)=-\mathrm{Pe}.
$$

This condition is the same at every point of the surface, so the parabolic shape advances unchanged. It fixes $A=\mathrm{Pe}\,e^{\mathrm{Pe}}$. The remaining condition, $f(1)=\mathrm{St}$, becomes

$$
\mathrm{St}=F_p(\mathrm{Pe})\equiv\mathrm{Pe}\,e^{\mathrm{Pe}}\int_1^\infty q^{-p}e^{-\mathrm{Pe}\,q}\,dq .
$$

For the paraboloid, $p=1$ and the integral is the exponential integral $E_1(\mathrm{Pe})=\int_{\mathrm{Pe}}^\infty e^{-t}\,dt/t$:

$$
\boxed{\mathrm{St}=\mathrm{Pe}\,e^{\mathrm{Pe}}E_1(\mathrm{Pe})}
$$

For the plate, $p=\tfrac12$. The substitution $q=m^2/\mathrm{Pe}$ turns the integral into $\sqrt{\pi/\mathrm{Pe}}\;\mathrm{erfc}\sqrt{\mathrm{Pe}}$:

$$
\boxed{\mathrm{St}=\sqrt{\pi\,\mathrm{Pe}}\;e^{\mathrm{Pe}}\,\mathrm{erfc}\sqrt{\mathrm{Pe}}}
$$

### Problem 4. Which undercoolings admit a solution?

Show that each relation has one root $\mathrm{Pe}>0$ if $0<\mathrm{St}<1$, and none if $\mathrm{St}\ge1$. Decide which shape grows faster at equal $\mathrm{St}$, $\alpha$ and $R$.

**Solution.** Substitute $q=1+t/\mathrm{Pe}$:

$$
F_p(\mathrm{Pe})=\int_0^\infty e^{-t}\left(1+\frac{t}{\mathrm{Pe}}\right)^{-p}dt .
$$

For $p>0$ and each $t>0$, the integrand rises strictly with $\mathrm{Pe}$, from 0 as $\mathrm{Pe}\to0$ towards $e^{-t}$ as $\mathrm{Pe}\to\infty$. It is bounded by the integrable function $e^{-t}$, so dominated convergence makes $F_p$ continuous and allows both limits to be taken under the integral. Thus $F_p$ increases strictly from 0 towards $\int_0^\infty e^{-t}dt=1$ without reaching 1. This proves the statement about roots. In terms of temperature, the condition is $\Delta T<L/c$.

For $t>0$ the integrand with $p=1$ is smaller than that with $p=\tfrac12$, so $F_1<F_{1/2}$ at every $\mathrm{Pe}$. At the paraboloid's root, $F_{1/2}$ therefore exceeds $\mathrm{St}$, and the plate's root lies lower. At equal $\mathrm{St}$, $\alpha$ and $R$ the paraboloid grows faster.

### Problem 5. Response of the speed to undercooling

For a paraboloid of fixed $R$, find $m=d\ln v/d\ln\Delta T$.

**Solution.** At fixed $R$, $\alpha$, $c$ and $L$, $v\propto\mathrm{Pe}$ and $\Delta T\propto\mathrm{St}$. Since $E_1'(\mathrm{Pe})=-e^{-\mathrm{Pe}}/\mathrm{Pe}$,

$$
\frac{d\,\mathrm{St}}{d\,\mathrm{Pe}}=\frac{\mathrm{St}}{\mathrm{Pe}}+\mathrm{St}-1,
\qquad
m=\frac{\mathrm{St}}{\mathrm{Pe}}\,\frac{d\,\mathrm{Pe}}{d\,\mathrm{St}}
=\frac{\mathrm{St}}{\mathrm{St}-\mathrm{Pe}(1-\mathrm{St})}.
$$

The integral of Problem 4 with $p=1$ gives $d\,\mathrm{St}/d\,\mathrm{Pe}=\int_0^\infty t\,e^{-t}(\mathrm{Pe}+t)^{-2}dt>0$, so the denominator of $m$ is positive. Because $\mathrm{St}<1$, it is also smaller than $\mathrm{St}$. Hence $m>1$: the speed rises more than in proportion to the undercooling.

### Problem 6. A wiring-metal melt undercooled by 5 K

A model wiring metal is melted and then undercooled by 5 K. Its assumed parameters are $c=$ 500 J/(kg K), $L=$ 2 × 10⁵ J/kg and $\alpha=$ 4 × 10⁻⁵ m²/s. Find the growth speeds of a paraboloid and a plate for assumed tip radii of 500 nm and 1000 nm. The melt is treated as unbounded, and the other premises stated at the start are kept.

**Solution.** The Stefan number is

$\mathrm{St}=c\,\Delta T/L=$ 0.0125.

It is below 1, so both shapes have a solution. For this model the limit $L/c$ is 400 K.

Numerical solution of the paraboloid relation gives $\mathrm{Pe}=$ 0.00226. As a check, $E_1(\mathrm{Pe})=$ 5.52, and $\mathrm{Pe}\,e^{\mathrm{Pe}}E_1(\mathrm{Pe})=$ 0.0125, as required. The plate relation gives $\mathrm{Pe}=$ 5.05 × 10⁻⁵. The speeds follow from $v=2\alpha\,\mathrm{Pe}/R$:

| Tip radius (nm) | Paraboloid, $v$ (m/s) | Plate, $v$ (m/s) |
|---|---|---|
| 500 | 0.362 | 0.00809 |
| 1000 | 0.181 | 0.00404 |

At equal radius the paraboloid is faster by the factor 44.7, in the order found in Problem 4. Problem 5 gives $m=$ 1.22 for the paraboloid, so a 1% increase in undercooling at fixed $R$ raises its speed by about 1.22%.

Both rows describe the same melt at the same undercooling. For the paraboloid, both satisfy

$vR=2\alpha\,\mathrm{Pe}=$ 1.81 × 10⁻⁷ m²/s.

Heat conduction with an isothermal interface thus fixes the product $vR$ and leaves a family of solutions, one for each $R>0$. A second relation between $v$ and $R$, or a given value of either, is needed to select one member.